# Why a Quarter-Wave Shift Puts the Lowest DFB Mode at Bragg, part 2

A distributed-feedback (DFB) laser extends from $z=-L/2$ to $z=L/2$. Its grating modulates only the index, its halves are mirror images, its facets do not reflect, and its gain is uniform and equal for all modes. A uniform grating has pairs of modes with equal thresholds on either side of the Bragg frequency. A quarter-wave shift at the centre gives a mode at Bragg. The claim to be proved is that every detuned mode has a higher threshold.

The scalar wave equation is $E''+k_0^2n^2E=0$, with time factor $e^{-i\omega t}$ and $k_0=\omega/c=2\pi/\lambda$, where $\lambda$ is the vacuum wavelength. The grating has mean index $\bar n$, index amplitude $n_1$, period $\Lambda=\lambda/(2\bar n)$ and central phase jump $2\varphi$; the quarter-wave shift, $\Lambda/2$, is $\varphi=\pi/2$. The coupling coefficient is $\kappa=k_0n_1/2=\pi n_1/\lambda>0$. The net amplitude gain per unit length, after internal loss, is $g$ (power grows at the rate $2g$), the detuning of the propagation constant from its Bragg value $\beta_0$ is $\delta$, and $\sigma=g+i\delta$.

With $E=A(z)e^{i\beta_0z}+B(z)e^{-i\beta_0z}$, the coupled equations for $z>0$ are

$$A'=\sigma A+i\kappa e^{i\varphi}B,\qquad B'=-\sigma B-i\kappa e^{-i\varphi}A.$$

For $z<0$, $\varphi$ is replaced by $-\varphi$. At a distance $x$ inward from a facet, the section behind reflects with $ie^{-i\varphi}\rho$, where

$$\boxed{\frac{d\rho}{dx}=2\sigma\rho+\kappa(1-\rho^2),\qquad\rho(0)=0.}$$

Below, $\rho'$ means $d\rho/dx$. A mode requires $\rho(L/2)^2=-e^{2i\varphi}$.

At Bragg, $\rho$ is real, and without gain $\rho(x)=\tanh\kappa x$. With the quarter-wave shift, the Bragg threshold $g_0$ is the gain at which $\rho$ reaches 1 at the centre:

$$\frac L2=\int_0^1\frac{d\rho}{\kappa(1-\rho^2)+2g\rho},$$

$$\boxed{\kappa L=\frac{a+\ln\coth(a/2)}{\cosh a},\qquad g_0=\kappa\sinh a.}$$

For $\kappa L=2$, $a=0.34187$ and $g_0L=0.697$. At this threshold the intensity $I$, with mean $\bar I$, satisfies

$$\frac{I_{\rm facet}}{\bar I}=g_0L,$$

$$\frac{I_{\rm centre}}{\bar I}=\kappa L.$$

### How the reflection grows

Write $\rho=me^{i\theta}$ with $m=|\rho|$. Then $e^{-i\theta}\rho'=m'+im\theta'$. Multiplying the equation for $\rho$ by $e^{-i\theta}$ gives

$$m'+im\theta'=2(g+i\delta)m+\kappa\left(e^{-i\theta}-m^2e^{i\theta}\right).$$

The real and imaginary parts are

$$m'=2gm+\kappa\cos\theta\,(1-m^2),$$

$$m\theta'=2\delta m-\kappa\sin\theta\,(1+m^2).$$

The detuning is absent from the first equation. It acts on the modulus through the phase $\theta$ alone. While $m<1$, the modulus grows fastest when $\cos\theta=1$, that is, when each new slice reflects in phase with the light returning from behind it. At the Bragg frequency this holds all along the section. Away from it, the first term of the second equation drives the phases apart.

For $0<m\le1$ this gives the inequality

$$m'\le f(m),\qquad f(y)=2gy+\kappa(1-y^2).$$

The Bragg solution, called $\rho_0$, obeys $\rho_0'=f(\rho_0)$ with equality. Both start from zero.

### The comparison

Take $0\le g\le g_0$. Then $\rho_0<1$ for $x<L/2$, and $\rho_0(L/2)\le1$, since $g_0$ is the gain at which $\rho_0$ first reaches 1 at the centre. I claim that $m\le\rho_0$ throughout the half.

Suppose the difference $D=m-\rho_0$ became positive somewhere. It starts at zero. Just after the place where it first rises above zero, $m$ is still below 1, because $\rho_0<1$ there. Choose a nearby point $x_1$ with $D>0$, and let $x_0$ be the last zero of $D$ before it. Between them $m>\rho_0\ge0$, so $m$ does not vanish, its phase is defined, and the inequality applies:

$$D'\le f(m)-f(\rho_0)=\left[2g-\kappa(m+\rho_0)\right]D\le2gD.$$

It follows that $De^{-2gx}$ does not increase from $x_0$ to $x_1$. But it is zero at $x_0$ and positive at $x_1$, a contradiction. Hence $m\le\rho_0$. Without gain, detuned reflections can pass through zero, and the argument allows for that because it uses the inequality only where $m>\rho_0$.

For $g<g_0$ the conclusion is immediate: $m(L/2)\le\rho_0(L/2)<1$ at every detuning, so there is no mode. A net loss, $g<0$, is covered as well. Then $m'\le\kappa(1-m^2)$ and the same comparison gives $m\le\tanh\kappa x<1$.

At $g=g_0$ the Bragg solution arrives at 1, and it must be excluded that a detuned one arrives there too. Suppose that $m(L/2)=1$ for some $\delta\ne0$. Let $W=\rho_0-m\ge0$. Wherever $m>0$, the inequality above reads

$$W'\ge\left[2g-\kappa(m+\rho_0)\right]W\ge-2\kappa W,$$

so $We^{2\kappa x}$ does not decrease. It is nonnegative and ends at zero, so it is zero back to the last zero of $m$. At that point $\rho_0=m=0$, which happens only at the facet. Thus $m=\rho_0$ in the whole half. Their derivatives agree too, which requires $\cos\theta=1$ for $0<x<L/2$. Then $\theta'=0$ and $\sin\theta=0$, and the phase equation leaves $2\delta m=0$. This contradicts $\delta\ne0$.

At $g_0$, therefore, only $\delta=0$ gives $|\rho|=1$, with $\rho=1$. The mode condition then demands $-e^{2i\varphi}=1$, so $\varphi=\pi/2$ up to a multiple of $\pi$. This proves the claim and a little more: among all central phase jumps, the quarter-wave shift gives the lowest threshold at fixed $\kappa$ and $L$.

### Where the inequality stops

The comparison was made up to $|\rho|=1$, and the restriction has substance. Once $m>1$, the factor $1-m^2$ is negative and a phase with $\cos\theta<0$ speeds the growth.

An extreme case shows it. With enough gain, one half of the cavity can lase by itself as a uniform DFB laser, and its reflection then diverges. For $\kappa L=2$ this occurs at $gL=3.510$ and $|\delta L|=5.333$. At the same gain the Bragg reflection has only $|\rho|=2.96$. The Bragg frequency does not give the largest amplified reflection at every gain; it gives the largest one up to the threshold that matters here.

### The modes as an eigenvalue problem

The coupled equations can also be read as an eigenvalue problem for $\sigma$. For $z>0$,

$$A'-i\kappa e^{i\varphi}B=\sigma A,\qquad -B'-i\kappa e^{-i\varphi}A=\sigma B,$$

with $-\varphi$ for $z<0$, no incoming waves at the facets, and continuity at the centre. Representing the amplitudes in each half by polynomials on Chebyshev points turns this into a matrix problem. The real part of each eigenvalue is a threshold and the imaginary part a detuning. The reflection $\rho$ is not used.

For the quarter-wave shift, the two lowest thresholds are:

| $\kappa L$ | Bragg mode, $gL$ | Next mode, $gL$ |
|---:|---:|---:|
| 0.5 | 2.442 | 2.950 |
| 1.0 | 1.527 | 2.169 |
| 2.0 | 0.697 | 1.430 |
| 3.0 | 0.328 | 1.040 |
| 4.5 | 0.102 | 0.702 |

The Bragg thresholds agree with the closed formula. At fixed $L$ the gap to the next mode does not grow steadily with coupling. Among these five cases it is widest at $\kappa L=2$, where it is 0.733, and it has shrunk to 0.600 at $\kappa L=4.5$.

### A shift that is not quite a quarter wave

Let $\varphi=\pi/2+\varepsilon$. Then $-e^{2i\varphi}=e^{2i\varepsilon}$, and the mode that continues from the Bragg mode satisfies $\rho=e^{i\varepsilon}\simeq1+i\varepsilon$. Since $\rho$ is an analytic function of $\sigma$, a small change obeys $p\,\Delta\sigma=i\varepsilon$, where $p=\partial\rho/\partial g$ at the Bragg threshold. This $p$ is real, so to first order the gain is unchanged and the detuning is $\delta=\varepsilon/p$.

To find $p$, let $F(g)$ be the integral for the length at which $\rho_0$ reaches 1. If $g$ increases by $dg$, this length changes by $F'(g)\,dg$, which is negative. At the fixed length $L/2$ the solution has then moved past 1 by its slope there, $2g_0$, times the length saved. Hence $p=-2g_0F'(g_0)$. With $F=G(a)/(2\kappa)$, $G=[a+\ln\coth(a/2)]/\cosh a$ and $dg=\kappa\cosh a\,da$,

$$\kappa p=-\tanh a\;G'(a).$$

The derivative of $\ln\coth(a/2)$ is $-1/\sinh a$, so $G'=(1-1/\sinh a)/\cosh a-G\tanh a$. With $G=\kappa L$ at threshold,

$$\kappa p=\frac{1-\sinh a}{\cosh^2a}+\kappa L\tanh^2a .$$

For $\kappa L=2$ this is $0.581+0.217=0.798$, and $\delta L\simeq(2/0.798)\,\varepsilon=2.51\,\varepsilon$. Diagonalization gives, for the lowest mode:

| $\varphi/\pi$ | $gL$ | $\lvert\delta L\rvert$ |
|---:|---:|---:|
| 0 | 0.985 | 3.380 |
| 0.250 | 0.780 | 1.887 |
| 0.375 | 0.719 | 0.974 |
| 0.500 | 0.697 | 0 |

At $\varphi/\pi=0.375$, $|\varepsilon|=\pi/8$ and the linear estimate is 0.985, about 1% above the computed 0.974. An error in the shift thus moves the mode in first order and raises its threshold only in second order. At $\varphi=0$ the lowest mode has become one of the degenerate pair of the uniform grating.

### A GaAs laser

Take rough typical values for a GaAs quantum-well laser: Bragg wavelength 860 nm, effective index 3.35, group index $n_g=4.0$, $\kappa=50\ \mathrm{cm^{-1}}$ and $L=400\ \mathrm{\mu m}$. Then $\kappa L=50\times0.04=2$. The Bragg frequency is 348.6 THz. The grating period is $860/(2\times3.35)=128.4$ nm, and the shift is half of that, 64.2 nm.

The net threshold power gain is

$$2g_0=\frac{2\times0.697}{0.04\ \mathrm{cm}}=34.9\ \mathrm{cm^{-1}}.$$

An internal loss of $5\ \mathrm{cm^{-1}}$ raises the modal gain to $39.9\ \mathrm{cm^{-1}}$. If 3% of the light is confined to the wells, their material gain must be about $1300\ \mathrm{cm^{-1}}$.

Detunings become wavelengths through $\delta\simeq n_g(\omega-\omega_B)/c$, where $\omega_B$ is the angular Bragg frequency, $2\pi$ times the 348.6 THz above. This gives $|\Delta\lambda|=\lambda^2|\delta|/(2\pi n_g)$, or 0.0736 nm per unit of $\delta L$. The nearest competitors of the Bragg mode have $|\delta L|=5.158$ and lie 0.379 nm away on either side. Their thresholds are higher by $2(1.430-0.697)/0.04=36.6\ \mathrm{cm^{-1}}$. Without the shift, two equal modes would lie 0.249 nm on either side of Bragg and need a net gain of $49.2\ \mathrm{cm^{-1}}$.

The coupled-mode approximation can be tried on the scalar wave equation itself. Replace the cosine by layers of high and low index, each a quarter wave thick. A square wave with index step $\Delta n$ has a fundamental of amplitude $2\Delta n/\pi$, so $\kappa=2\Delta n/\lambda$ and $\Delta n=0.00215$. Two mirror-image stacks of 1558 layer pairs meet at a double low-index layer, which makes the shift. Multiplying the layer matrices and solving for outgoing waves gives $gL=0.6972$, equal to the coupled-mode value for this stack to the digits shown, and $|\delta L|$ of order $10^{-5}$.

### What a real device changes

Quantum-well gain of order $10^3\ \mathrm{cm^{-1}}$ is attainable in GaAs lasers, so the example is not far-fetched. Real devices break the assumptions on facets, uniformity and flat gain. The estimates below take one effect at a time.

Coated facets still reflect a little. Take a power reflectivity of $10^{-3}$ at both. Each half then starts from $|\rho(0)|=\sqrt{10^{-3}}$ with a phase set by where the facet cuts the grating, and the mode condition becomes $\rho_1\rho_2=1$ for the two halves. Over a grid of twelve phases per facet, the largest shift of the central mode is 0.004 nm. Its net threshold gain ranges from 32.2 to $37.8\ \mathrm{cm^{-1}}$, and the smallest margin to a side mode is $30.9\ \mathrm{cm^{-1}}$. The shift is measured from the Bragg wavelength at fixed index. The changed threshold gain also changes the carrier density and the index; with a linewidth enhancement factor of 3 the emitted wavelength moves by up to 0.013 nm on this grid and 0.014 nm on a finer one. Uncoated facets reflect far more, roughly 30%, and are outside this estimate.

Above threshold, the central intensity peak depletes the carriers there. I let the local gain saturate with the threshold profile, with a mean intensity one tenth of the saturation intensity. The index rises as the gain falls, with a linewidth enhancement factor of 3. Integrating the equation for $\rho$ through the uneven medium puts the mode 0.004 nm on the long-wavelength side of the Bragg wavelength set by the mean index, and leaves a margin of $35.0\ \mathrm{cm^{-1}}$. This is not a shift of the emitted wavelength. The mean gain must rise to keep the mode at threshold, which lowers the mean index and moves the Bragg wavelength the other way; in this model the emission moves by less than $10^{-4}$ nm. This intensity corresponds to an unsaturated gain only about 12% above threshold. Higher power needs a self-consistent calculation; in the same saturation model it lowers the margin to about $28\ \mathrm{cm^{-1}}$ when the mean intensity equals the saturation intensity and to about $23\ \mathrm{cm^{-1}}$ at five times that. Since the central intensity is $\kappa L$ times the mean at threshold, the fractional depletion at the centre grows with the coupling: at the same mean intensity the central gain lies 8% below the mean for $\kappa L=2$ and 25% below it for $\kappa L=4.5$. The absolute dip need not grow, because the threshold gain falls; with the mean gain set to its unsaturated threshold value, it is about 3.4 and $2.5\ \mathrm{cm^{-1}}$ in these two cases. A weak grating is not free of uneven depletion: its light is strongest at the facets, where the intensity is $g_0L$ times the mean, or 2.44 times at $\kappa L=0.5$.

Heating moves the gain peak of GaAs faster than the Bragg wavelength, roughly 0.27 against 0.06 nm/K. After 50 K an initially aligned peak is 10.5 nm away. For a parabolic gain curve that falls to zero 30 nm from its peak, and with the Bragg mode held at its threshold gain, the side mode nearer the peak gains an advantage of $0.4\ \mathrm{cm^{-1}}$. That is about 1% of the margin. In the uniform grating with non-reflecting facets the margin is zero, and the same slope, worth about $0.7\ \mathrm{cm^{-1}}$ across the pair, would choose between the two modes. Facets with the reflectivity above usually split the pair by more, typically 2 and up to $6\ \mathrm{cm^{-1}}$.

For these numbers, each effect taken alone leaves the central mode lowest, and the two computed offsets from the Bragg wavelength of the mean index are about 1% of the distance to the side modes. They also show the standing of the theorem: the mode sits at Bragg in the symmetric model, and in a device it sits as near to Bragg as the facets and the carrier distribution allow. A grating that modulates the gain as well has complex $\kappa$. The growth law for $|\rho|$ then changes, and the proof does not cover it.
